# Nitrogen's mean free path and the transport regime in a 100 nm via: a program that tests the result

```python
"""Nitrogen mean free path at 1 atm and 500 K, and the regime in a 100 nm via.

Result under test: path = k T / (sqrt(2) pi d^2 p) is slightly above 100 nm,
so Kn = path / width is near 1 and transport in the via is transitional.
Symbols: k Boltzmann constant, T temperature, p pressure, d collision diameter,
n number density, Kn Knudsen number. mass_ratio = tagged mass / nitrogen mass.
The transport length is 3 D / (mean speed), D being a diffusion coefficient.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
NM = 1e-9

# Inputs; molecular diameters and Sutherland's constant are rough values
temperature = 500.0
pressure = const.atm
d_nitrogen = 0.37 * NM
d_precursor = 0.60 * NM
mass_nitrogen = 28.014 * const.atomic_mass
mass_precursor = 72.09 * const.atomic_mass      # trimethylaluminium
attraction_K = 110.0
reference_K = 300.0
width = 100 * NM
depth = 1000 * NM
film = 10 * NM

thermal_energy = const.k * temperature
density = pressure / thermal_energy
mean_speed = np.sqrt(8 * thermal_energy / (np.pi * mass_nitrogen))


def free_path(diameter, mass_ratio):
    """Mean free path of a tagged molecule in nitrogen."""
    return 1 / (density * np.pi * diameter**2 * np.sqrt(1 + mass_ratio))


def transport_length(diameter, mass_ratio):
    """3 D / mean speed from the momentum balance of hard spheres."""
    return 9 * np.pi / 32 * (1 + mass_ratio) * free_path(diameter, mass_ratio)


def axial_length(path, tube_width, nodes=400):
    """3 D / mean speed in a long cylinder with diffuse walls.

    alpha labels the chord of the circular section, theta is the angle
    to the axis; points along each chord are averaged analytically.
    """
    x, wt = np.polynomial.legendre.leggauss(nodes)
    angle = np.pi / 4 * (x + 1)
    wt = np.pi / 4 * wt
    alpha, theta = angle[:, None], angle[None, :]
    ratio = tube_width * np.sin(alpha) / (np.sin(theta) * path)
    mean_flight = path * (1 + np.expm1(-ratio) / ratio)
    weight = 4 / np.pi * np.sin(alpha)**2 * np.sin(theta)
    integrand = weight * np.cos(theta)**2 * mean_flight
    return 3 * np.sum(wt[:, None] * wt[None, :] * integrand)


def isotropic(count):
    v = rng.standard_normal((count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def counted_path(diameter, mass_ratio, batches=8, count=400000):
    """Mean free path by counting contacts of randomly placed pairs.

    Simulation units: nitrogen thermal speed 1, contact distance 2, time 1.
    """
    half_box, contact = 9.0, 2.0
    hits, speed_sum = 0, 0.0
    for _ in range(batches):
        r = rng.uniform(-half_box, half_box, (count, 3))
        tagged = rng.standard_normal((count, 3)) / np.sqrt(mass_ratio)
        g = rng.standard_normal((count, 3)) - tagged
        speed_sum += np.linalg.norm(tagged, axis=1).sum()
        rr, gg = np.sum(r * r, axis=1), np.sum(g * g, axis=1)
        b = np.sum(r * g, axis=1)
        disc = b * b - gg * (rr - contact**2)
        entry = (-b - np.sqrt(np.maximum(disc, 0))) / gg
        hits += np.count_nonzero((rr > contact**2) & (disc > 0)
                                 & (entry > 0) & (entry < 1))
    total = batches * count
    swept = hits / total * (2 * half_box)**3
    return speed_sum / total / (density * diameter**2 * swept / contact**2)


def cylinder_walk(kn, count=20000, events=300):
    """Walk in a cylinder of width 1: wall/gas event ratio and 3 D / speed."""
    radius = 0.5
    r0 = radius * np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    x, y = r0 * np.cos(phi), r0 * np.sin(phi)
    z, travelled = np.zeros(count), np.zeros(count)
    u = isotropic(count)
    wall_events = 0
    for _ in range(events):
        s2 = u[:, 0]**2 + u[:, 1]**2
        b = x * u[:, 0] + y * u[:, 1]
        gap = np.maximum(radius**2 - x * x - y * y, 0)
        to_wall = (-b + np.sqrt(b * b + s2 * gap)) / s2
        to_gas = rng.exponential(kn, count)
        wall = to_wall < to_gas
        step = np.minimum(to_wall, to_gas)
        x, y = x + step * u[:, 0], y + step * u[:, 1]
        z += step * u[:, 2]
        travelled += step
        wall_events += np.count_nonzero(wall)
        u = isotropic(count)
        m = np.count_nonzero(wall)
        r = np.hypot(x[wall], y[wall])
        nx, ny = -x[wall] / r, -y[wall] / r
        cos2 = rng.random(m)                     # cosine-law emission
        normal, side = np.sqrt(cos2), np.sqrt(1 - cos2)
        psi = 2 * np.pi * rng.random(m)
        tangent = side * np.cos(psi)
        u[wall] = np.column_stack((normal * nx - tangent * ny,
                                   normal * ny + tangent * nx,
                                   side * np.sin(psi)))
    gas_events = count * events - wall_events
    return wall_events / gas_events, 3 * np.mean(z * z) / (2 * travelled.mean())


def simulated_transport(diameter, mass_ratio, count=100000, ticks=70):
    """3 D / mean speed from the velocity memory of a tagged hard sphere.

    Units: nitrogen thermal speed 1, density times cross-section 1.
    Candidate collisions are accepted in proportion to relative speed.
    """
    g_max = 7.0
    v = rng.standard_normal((count, 3)) / np.sqrt(mass_ratio)
    start, shift = v.copy(), np.zeros((count, 3))
    for _ in range(ticks):
        shift += v * rng.exponential(1 / g_max, count)[:, None]
        partner = rng.standard_normal((count, 3))
        g = np.linalg.norm(v - partner, axis=1)
        hit = rng.random(count) < g / g_max
        centre = (mass_ratio * v + partner) / (mass_ratio + 1)
        after = centre + g[:, None] / (mass_ratio + 1) * isotropic(count)
        v = np.where(hit[:, None], after, v)
    diffusion = np.mean(start * shift)
    speed = np.linalg.norm(start, axis=1).mean()
    return 3 * diffusion / speed / (density * np.pi * diameter**2)


# Main results
path = free_path(d_nitrogen, 1.0)
kn = path / width
in_via = axial_length(path, width)
ratio_pre = mass_precursor / mass_nitrogen
d_pair = (d_nitrogen + d_precursor) / 2
path_pre = free_path(d_pair, ratio_pre)
length_n2 = transport_length(d_nitrogen, 1.0)
length_pre = transport_length(d_pair, ratio_pre)
error_simple = path / in_via
error_n2 = length_n2 / axial_length(length_n2, width)
error_pre = length_pre / axial_length(length_pre, width)

# Sizes of neglected effects; Sutherland's factor is an empirical stand-in
# for soft forces, which in real nitrogen are mostly repulsive here
path_small_d = free_path(0.36 * NM, 1.0)
path_large_d = free_path(0.38 * NM, 1.0)
soft_factor = ((1 + attraction_K / reference_K)
               / (1 + attraction_K / temperature))
path_soft = path * soft_factor
excluded = 2 * np.pi / 3 * density * d_nitrogen**3
bottom = width / (4 * depth)
kn_narrow = path / (width - 2 * film)

# Tests: collision counting, 3 percent allows for sampling noise
count_n2 = counted_path(d_nitrogen, 1.0)
count_pre = counted_path(d_pair, ratio_pre)
assert abs(count_n2 / path - 1) < 0.03
assert abs(count_pre / path_pre - 1) < 0.03

# Tests: event ratio and diffusion in the via, with sampling noise
event_ratio, walk_length = cylinder_walk(kn)
assert abs(event_ratio / kn - 1) < 0.02
assert abs(walk_length * width / in_via - 1) < 0.05
assert abs(axial_length(1e-3, 1.0) / 1e-3 - 1) < 0.005
assert abs(axial_length(1e4, 1.0) - 1) < 0.005

# Tests: momentum balance is a first approximation, good to a few percent
sim_n2 = simulated_transport(d_nitrogen, 1.0)
sim_pre = simulated_transport(d_pair, ratio_pre)
assert abs(sim_n2 / length_n2 - 1) < 0.05
assert abs(sim_pre / length_pre - 1) < 0.05

# Test: collision-rate average of Sutherland's model cross-section
# (hard core with weak attraction, centrifugal barrier ignored)
for t in (reference_K, temperature):
    s = attraction_K / t
    top = quad(lambda e: (e + s) * np.exp(-e), 0, np.inf)[0]
    low = quad(lambda e: e * np.exp(-e), 0, np.inf)[0]
    assert abs(top / low - (1 + s)) < 1e-7

# Tests: the verdict, with the main corrections taken one at a time
assert 100 * NM < path < 130 * NM and 100 * NM < path_soft < 130 * NM
all_kn = [kn, path_small_d / width, path_large_d / width, path_soft / width,
          kn_narrow, path_pre / width, length_n2 / width, length_pre / width]
assert all(0.1 < value < 10 for value in all_kn)

to_cm2 = 1e4
print(f"temperature: {temperature:.0f} K")
print(f"pressure: {pressure:.0f} Pa = {pressure / const.torr:.0f} Torr")
print(f"nitrogen collision diameter (rough): {d_nitrogen / NM:.2f} nm")
print(f"nitrogen molecular mass: {mass_nitrogen:.4e} kg")
print(f"via width: {width / NM:.0f} nm; depth: {depth / NM:.0f} nm")
print(f"thermal energy kT: {thermal_energy:.4e} J")
print(f"number density: {density:.4e} m^-3")
print(f"cross-section pi d^2: {np.pi * d_nitrogen**2:.4e} m^2")
print(f"mean speed: {mean_speed:.1f} m/s")
print(f"mean free path: {path:.4e} m = {path / NM:.1f} nm")
print(f"mean free path by collision counting: {count_n2 / NM:.1f} nm")
print(f"Knudsen number: {kn:.3f}")
print(f"wall hits per gas collision, random walk: {event_ratio:.3f}")
print(f"D, gas collisions only, simple model: {mean_speed * path / 3 * to_cm2:.3f} cm2/s")
print(f"D, wall collisions only: {mean_speed * width / 3 * to_cm2:.3f} cm2/s")
print(f"D in via, simple model, integral: {mean_speed * in_via / 3 * to_cm2:.3f} cm2/s")
walk_D = mean_speed * walk_length * width / 3
print(f"D in via, simple model, random walk: {walk_D * to_cm2:.3f} cm2/s")
print(f"continuum D / via D, simple model: {error_simple:.2f}")
print(f"via width for Kn = 0.1 at 1 atm: {path / 0.1 / NM:.0f} nm")
p_free = pressure * kn / 10
print(f"pressure for Kn = 10 in this via: {p_free / const.torr:.0f} Torr")
print(f"Kn in this via at 1 Torr: {kn * pressure / const.torr:.0f}")
print(f"path for d = 0.36 nm: {path_small_d / NM:.1f} nm")
print(f"path for d = 0.38 nm: {path_large_d / NM:.1f} nm")
print(f"Sutherland constant S (rough): {attraction_K:.0f} K")
print(f"Sutherland path factor, d set at 300 K: {soft_factor:.3f}")
print(f"path with Sutherland factor: {path_soft / NM:.1f} nm")
print(f"excluded-volume pressure correction: {100 * excluded:.2f} percent")
print(f"extra wall area from via bottom: {100 * bottom:.1f} percent")
print(f"Kn after a {film / NM:.0f} nm film on the wall: {kn_narrow:.2f}")
print(f"nitrogen transport length: {length_n2 / NM:.0f} nm")
print(f"nitrogen transport length, simulated: {sim_n2 / NM:.0f} nm")
print(f"continuum D / via D, nitrogen with persistence: {error_n2:.2f}")
print(f"precursor diameter (rough): {d_precursor / NM:.2f} nm")
print(f"precursor-nitrogen contact distance: {d_pair / NM:.3f} nm")
print(f"precursor / nitrogen mass ratio: {ratio_pre:.3f}")
print(f"precursor mean free path: {path_pre / NM:.1f} nm")
print(f"precursor path by collision counting: {count_pre / NM:.1f} nm")
print(f"precursor Knudsen number: {path_pre / width:.2f}")
print(f"precursor transport length: {length_pre / NM:.0f} nm")
print(f"precursor transport length, simulated: {sim_pre / NM:.0f} nm")
print(f"continuum D / via D, precursor: {error_pre:.2f}")
print("all tests passed")
```

It prints:

```
temperature: 500 K
pressure: 101325 Pa = 760 Torr
nitrogen collision diameter (rough): 0.37 nm
nitrogen molecular mass: 4.6518e-26 kg
via width: 100 nm; depth: 1000 nm
thermal energy kT: 6.9032e-21 J
number density: 1.4678e+25 m^-3
cross-section pi d^2: 4.3008e-19 m^2
mean speed: 614.7 m/s
mean free path: 1.1201e-07 m = 112.0 nm
mean free path by collision counting: 112.9 nm
Knudsen number: 1.120
wall hits per gas collision, random walk: 1.121
D, gas collisions only, simple model: 0.230 cm2/s
D, wall collisions only: 0.205 cm2/s
D in via, simple model, integral: 0.106 cm2/s
D in via, simple model, random walk: 0.107 cm2/s
continuum D / via D, simple model: 2.16
via width for Kn = 0.1 at 1 atm: 1120 nm
pressure for Kn = 10 in this via: 85 Torr
Kn in this via at 1 Torr: 851
path for d = 0.36 nm: 118.3 nm
path for d = 0.38 nm: 106.2 nm
Sutherland constant S (rough): 110 K
Sutherland path factor, d set at 300 K: 1.120
path with Sutherland factor: 125.5 nm
excluded-volume pressure correction: 0.16 percent
extra wall area from via bottom: 2.5 percent
Kn after a 10 nm film on the wall: 1.40
nitrogen transport length: 198 nm
nitrogen transport length, simulated: 199 nm
continuum D / via D, nitrogen with persistence: 3.09
precursor diameter (rough): 0.60 nm
precursor-nitrogen contact distance: 0.485 nm
precursor / nitrogen mass ratio: 2.573
precursor mean free path: 48.8 nm
precursor path by collision counting: 48.9 nm
precursor Knudsen number: 0.49
precursor transport length: 154 nm
precursor transport length, simulated: 155 nm
continuum D / via D, precursor: 2.62
all tests passed
```
